\section*{Schottky barrier reduction by a thin depleted doped layer}

\section*{Problem}

A metal contacts n-type Ga$_2$O$_3$. Directly beneath the metal lies a thin n-type layer of thickness $a=10$ nm with total donor density $N_1=10^{18}$ cm$^{-3}$. The semiconductor below has donor density $N_2=10^{16}$ cm$^{-3}$. The barrier without image force is $\phi=1.20$ eV, the temperature is 300 K and the bias is zero. Take the static relative permittivity as 10, the optical one as 3.6 and the electron mass as $0.28\,m_0$, which gives an effective density of states $N_c=3.718\times10^{18}$ cm$^{-3}$ and $kT=0.02585$ eV. These are rough typical values.

\begin{enumerate}
\item Find the field $F$ at the metal, with and without the layer, and the condition for the layer to be fully depleted.
\item Derive the image-force lowering and the barrier reduction due to the layer. Evaluate it for both permittivities.
\item Find how the decay of the field inside the layer changes the result, and what happens when the layer is made very thin at fixed dose $N_s=N_1a$.
\item Find the change in zero-bias contact resistivity, and judge the effects left out.
\end{enumerate}

\section*{Solution}

\subsection*{1. Field at the metal}

Let $x$ run from the metal into the semiconductor. Let $\psi(x)$, in volts, be the upward bending of the conduction band relative to the neutral bulk, and let $\mathcal F=-d\psi/dx\ge 0$ be the field magnitude. The donors are taken as ionized and their charge as smeared uniformly in each region. Since $\psi$ is minus the electrostatic potential, Poisson's equation reads
\begin{equation}
\frac{d^2\psi}{dx^2}=\frac{q(N-n)}{\varepsilon_s},\qquad
\frac{d\mathcal F}{dx}=-\frac{q(N-n)}{\varepsilon_s},
\end{equation}
where $N$ is the local donor density, $n$ the electron density and $\varepsilon_s$ the static permittivity.

The bulk conduction band lies $kT\ln(N_c/N_2)=0.153$ eV above the Fermi level. The total bending is therefore
\begin{equation}
\psi_s=\frac{1}{q}\left[\phi-kT\ln\frac{N_c}{N_2}\right]=1.20-0.153=1.047\ \text{V}.
\end{equation}

In the region $x>a$ the electrons follow $n=N_2e^{-q\psi/kT}$. Because $d\psi=-\mathcal F\,dx$,
\begin{equation}
\frac{d}{d\psi}\frac{\mathcal F^2}{2}=-\frac{d\mathcal F}{dx}
=\frac{qN_2}{\varepsilon_s}\left(1-e^{-q\psi/kT}\right).
\end{equation}
Integrate from the neutral bulk, where $\psi=\mathcal F=0$, to $x=a$, where $\psi=\psi_a$ and $\mathcal F=F_a$. If $q\psi_a\gg kT$, the remaining exponential is negligible and
\begin{equation}
\frac{F_a^2}{2}=\frac{qN_2}{\varepsilon_s}\left(\psi_a-\frac{kT}{q}\right).
\end{equation}
Define the depletion width $W$ through the bulk charge, $F_a=qN_2(W-a)/\varepsilon_s$. Then
\begin{equation}
\psi_a-\frac{kT}{q}=\frac{qN_2(W-a)^2}{2\varepsilon_s}.
\end{equation}

Inside the depleted layer $n\approx0$, so the field rises linearly towards the metal. The layer adds the voltage $F_aa+qN_1a^2/(2\varepsilon_s)$. Adding this to the last equation, and using $(W-a)^2+2a(W-a)=W^2-a^2$, gives
\begin{equation}
\psi_s-\frac{kT}{q}=\frac{q}{2\varepsilon_s}\left[N_1a^2+N_2(W^2-a^2)\right].
\label{eq:W}
\end{equation}
The field at the metal is the total charge per area divided by $\varepsilon_s$:
\begin{equation}
F=\frac{q}{\varepsilon_s}\left[N_s+N_2(W-a)\right].
\label{eq:F}
\end{equation}

For the layer to be depleted, its own donors must use up less than the available bending. Their share is $qN_sa/(2\varepsilon_s)$, so the dose must stay below
\begin{equation}
N_s^{*}=\frac{2\varepsilon_s\psi_s}{qa}=1.157\times10^{13}\ \text{cm}^{-2}.
\end{equation}
Here $N_s=10^{18}\times10^{-6}=10^{12}$ cm$^{-2}$, which is 9\% of this scale. A margin of a few $kT/q$ in the bending at the inner edge is enough: at $0.9N_s^*$ about 0.09 V remains there, and \eqref{eq:F} still holds to better than 0.1\%. A bending of 0.90 V remains at the inner edge of the layer, far above $kT/q$.

The value of $N_s^*$ also supplies the constant needed in \eqref{eq:W}:
\begin{equation}
\frac{2\varepsilon_s}{q}\left(\psi_s-\frac{kT}{q}\right)
=N_s^*a\,\frac{1.021}{1.047}=1.128\times10^{7}\ \text{cm}^{-1}.
\end{equation}
With the layer, $N_1a^2=10^6$ cm$^{-1}$ is subtracted, the remainder is divided by $N_2$, and $a^2$ is added. This gives $W=321$ nm. Without the layer, $N_1=N_2$ and $W_0=336$ nm.

The dose alone produces $qN_s/\varepsilon_s=0.1810$ MV/cm. The bulk adds $N_2(W-a)=3.11\times10^{11}$ cm$^{-2}$, so
\begin{equation}
F=0.1810\,(1+0.311)=0.237\ \text{MV/cm}.
\end{equation}
The reference diode has a sheet charge $N_2W_0=3.36\times10^{11}$ cm$^{-2}$ and a field $F_0=0.0608$ MV/cm. A numerical solution of Poisson's equation with mobile electrons in both regions also gives 0.2372 MV/cm with the layer.

The dose matters more than the way it is spread. If the same dose is put into 5 nm, the field becomes 0.2395 MV/cm, a rise of 1\%. In \eqref{eq:W} the term $N_1a^2=N_sa$ is then smaller, so $W$ and the bulk charge grow slightly. When the dose is raised to $2N_s^*$ in the 10 nm layer, depletion is incomplete, and the numerical field is 76\% of $qN_s/\varepsilon_s$. That case uses Boltzmann statistics at a density where they are rough, so it shows the failure rather than an accurate field.

\subsection*{2. Image force and barrier reduction}

An electron at distance $x$ from a plane metal is attracted as if by a charge $+q$ at distance $x$ behind the surface. Let $\varepsilon_i$ be the permittivity with which the crystal responds to the moving electron. The attractive force is $q^2/[4\pi\varepsilon_i(2x)^2]$. The work needed to take the electron from $x$ to infinity is
\begin{equation}
\int_x^\infty\frac{q^2}{16\pi\varepsilon_i x'^2}\,dx'=\frac{q^2}{16\pi\varepsilon_i x},
\end{equation}
so the image energy is minus this amount.

Close to the metal the field is nearly $F$. Measured from the metal Fermi level, the electron energy is
\begin{equation}
U(x)=\phi-qFx-\frac{q^2}{16\pi\varepsilon_i x}.
\label{eq:U}
\end{equation}
Setting $dU/dx=-qF+q^2/(16\pi\varepsilon_i x^2)=0$ gives the position of the top,
\begin{equation}
x_m=\sqrt{\frac{q}{16\pi\varepsilon_iF}} .
\end{equation}
At $x_m$ the image term equals $qFx_m$. The two lowering terms are thus equal, and
\begin{equation}
\Delta=\phi-U(x_m)=2qFx_m=q\sqrt{\frac{qF}{4\pi\varepsilon_i}} .
\label{eq:Delta}
\end{equation}

The reference diode already has a lowering $\Delta_0$, set by $F_0$. With $\phi$ held fixed, the reduction due to the layer is
\begin{equation}
\delta=\Delta-\Delta_0
=q\sqrt{\frac{q}{4\pi\varepsilon_i}}\left(\sqrt F-\sqrt{F_0}\right).
\label{eq:delta}
\end{equation}
If the bulk charge is neglected and $\varepsilon_i=\varepsilon_s$, then $\Delta\approx(q^2/\varepsilon_s)\sqrt{N_s/4\pi}$, which is 0.051 eV here. This estimates the total lowering, not the benefit of the layer.

\emph{Static limit} ($\varepsilon_i=\varepsilon_s$, the lattice follows the electron). With $x_m=1.232$ nm and $F=0.02372$ V/nm,
\begin{equation}
\Delta=2(0.02372)(1.232)=0.058\ \text{eV},\quad \Delta_0=0.030\ \text{eV},\quad \delta=0.029\ \text{eV}.
\end{equation}

\emph{Optical limit} (the lattice is frozen and the electrons of the crystal respond). The space-charge field still contains $\varepsilon_s$, because the donors are at rest. Both $x_m$ and $\Delta$ scale as $\varepsilon_i^{-1/2}$, so they grow by $\sqrt{10/3.6}=1.67$:
\begin{equation}
x_m=2.05\ \text{nm},\quad \Delta=0.097\ \text{eV},\quad \Delta_0=0.049\ \text{eV},\quad \delta=0.048\ \text{eV}.
\end{equation}

To see which limit applies, compare two times. At the flux-averaged thermal speed an electron covers the static $x_m$ in about 8 fs. A phonon of roughly 50 meV has $1/\omega\approx13$ fs. The times are comparable, so this estimate selects neither limit, and the result is best stated as a range.

\subsection*{3. Field decay and the thin-layer limit}

Within the layer the field at $x$ is $F-qN_1x/\varepsilon_s$. Integrating it adds a term $+q^2N_1x^2/(2\varepsilon_s)$ to \eqref{eq:U}. At a maximum, a small shift of position changes the energy in second order. The first-order change of the top is therefore the new term evaluated at the old $x_m$. It raises the top, and hence reduces $\Delta$, by
\begin{equation}
c=\frac{q^2N_1x_m^2}{2\varepsilon_s},\qquad
\frac{c}{\Delta}=\frac{qN_1x_m}{4\varepsilon_sF}\approx\frac{x_m}{4a},
\end{equation}
where the last form assumes that the dose dominates the field. The correction is 1.4 meV in the static limit and 3.8 meV in the optical limit. Numerical maximization of the full energy, for both diodes, gives
\begin{equation}
\delta=0.0275\ \text{eV (static)},\qquad \delta=0.044\ \text{eV (optical)}.
\end{equation}

Now let $a$ shrink at fixed $N_s$ until the barrier top lies outside the layer. For $x>a$, neglecting the slow decay of the bulk field, the voltage dropped between the metal and $x$ is $qN_sa/(2\varepsilon_s)+F_ax$. The first term is a constant step and the second is the drop in a uniform field $F_a$. Repeating the maximization gives
\begin{equation}
\Delta\approx\frac{q^2N_sa}{2\varepsilon_s}+q\sqrt{\frac{qF_a}{4\pi\varepsilon_i}} .
\end{equation}
For $a=0.5$ nm in the static limit, the step is $0.0181\times0.5/2=0.0045$ eV. The second term is close to $\Delta_0=0.0296$ eV, because $F_a\approx F_0$. The sum is 0.034 eV, in agreement with the numerical maximum, whereas \eqref{eq:Delta} would give 0.059 eV. As $a\to0$ the step vanishes and so does the benefit. The range in which \eqref{eq:F} and \eqref{eq:delta} apply is thus bounded on both sides: $a$ should be at least a few times $x_m$, and $qN_sa/(2\varepsilon_s)$ must stay a few $kT/q$ below $\psi_s$.

\subsection*{4. Contact resistivity and neglected effects}

For thermionic emission with a Richardson constant $A^*$ that the layer leaves unchanged,
\begin{equation}
J=A^*T^2e^{-\phi_{\rm eff}(V)/kT}\left(e^{qV/kT}-1\right),\qquad \phi_{\rm eff}=\phi-\Delta .
\end{equation}
When $J$ is differentiated at $V=0$, the term containing $d\phi_{\rm eff}/dV$ is multiplied by zero. What remains is
\begin{equation}
\frac1{\rho_c}=\left.\frac{dJ}{dV}\right|_0=\frac{qA^*T}{k}\,e^{-\phi_{\rm eff}(0)/kT},
\qquad \frac{\rho_{c}^{\,\rm without}}{\rho_{c}^{\,\rm with}}=e^{\delta/kT}.
\end{equation}
Formula \eqref{eq:delta} gives factors of 3.1 (static) and 6.4 (optical). With the field-decay correction they become $e^{0.0275/0.02585}=2.9$ and $e^{0.0441/0.02585}=5.5$. The lowered barrier is still 1.1 to 1.14 eV, so the contact remains rectifying.

\emph{Diffusion.} These factors assume that thermionic emission alone limits the current. For a mobility of roughly 100 to 200 cm$^2$/(V\,s), transport through the low field of the reference diode limits it to a similar degree. The higher field of the layer eases this transport, and the resistivity then falls by a further factor of about 1.2 to 1.5. This assumes drift-diffusion with one mobility in both regions. A mobility in the layer half that of the bulk brings the factor down to about 1.1. The mean free path, roughly 5 nm, also exceeds $kT/qF\approx1$ nm in the layer, where drift-diffusion is no longer reliable; ballistic passage through the layer would raise the factor to about 2.

\emph{Tunnelling.} Electrons also pass just below the top. From \eqref{eq:U}, the curvature there is
\begin{equation}
U''(x_m)=-\frac{q^2}{8\pi\varepsilon_ix_m^3}=-\frac{2qF}{x_m}\propto F^{3/2}\varepsilon_i^{1/2}.
\end{equation}
A higher field makes the top sharper and easier to penetrate. A smaller $\varepsilon_i$ makes it blunter. A WKB estimate, expressed as an equivalent barrier reduction, gives a net benefit from tunnelling of 0.008 eV in the static limit and 0.004 eV in the optical one. Added to the numerical $\delta$, these give totals of about 0.035 and 0.048 eV. The estimate leaves out the reflection of the electron wave by the steep image potential. In the optical limit this reflection can lower the total by about 0.01 eV, so the sign of the small optical tunnelling term is not established. The balance shifts with dose, as the static limit shows for fixed $a$, $\phi$ and $N_2$:

\begin{center}
\begin{tabular}{cccc}
$N_s$ (cm$^{-2}$) & $F$ (MV/cm) & $\delta$, eq.~\eqref{eq:delta} (eV) & tunnelling (eV)\\
$1\times10^{12}$ & 0.24 & 0.029 & 0.008\\
$2\times10^{12}$ & 0.42 & 0.048 & 0.021\\
$4\times10^{12}$ & 0.77 & 0.076 & 0.059
\end{tabular}
\end{center}

The tunnelling column is a WKB estimate; at the largest dose it may be too low by about 0.01 to 0.02 eV, depending on how the image potential is cut off at the metal. The two contributions are then comparable, and image lowering alone no longer describes the contact.

\emph{Random donors.} The mean lateral spacing $N_s^{-1/2}$ is 10 nm, much larger than $x_m$, so the smeared charge describes an average over the contact area. A donor at depth $z$, together with its image, produces a normal field $qz/[2\pi\varepsilon_s(\rho^2+z^2)^{3/2}]$ at lateral distance $\rho$ on the metal. For independent positions the variances add:
\begin{align}
\sigma_F^2&=N_1\left(\frac{q}{2\pi\varepsilon_s}\right)^2\int_{x_m}^{a}dz\,z^2\int_0^\infty\frac{2\pi\rho\,d\rho}{(\rho^2+z^2)^3}\nonumber\\
&=N_1\left(\frac{q}{2\pi\varepsilon_s}\right)^2\frac{\pi}{2}\left(\frac1{x_m}-\frac1a\right),
\end{align}
since the inner integral is $\pi/(2z^4)$. Donors nearer than $x_m$ are left out, and the result depends on this cutoff. With the static $x_m$, $\sigma_F=0.096$ MV/cm, or 41\% of $F$. Because $\Delta\propto\sqrt F$, the local lowering varies by roughly 20\%, about 0.01 eV. The current favours the patches of high field.

\emph{Comparison with a real contact.} The barrier and permittivities are in the rough range for a high-barrier metal on Ga$_2$O$_3$. The dose is modest: layers meant for ohmic contacts are doped far more heavily, where tunnelling matters and this model does not apply. The static permittivity depends on crystal direction; replacing 10 by 12 throughout lowers the static $\delta$ from 0.029 to 0.0235 eV. At 500 K, with the material parameters fixed, $\delta$ stays at 0.029 eV, but the larger $kT$ reduces the resistivity factor to about 2. The field is 3\% of a rough critical field of 8 MV/cm, and $N_2/N_c=0.003$ justifies Boltzmann statistics in the bulk. The assumption most exposed in practice is a fixed $\phi$. If making the layer alters interface charge or bonding, the change in $\phi$ adds directly to the barrier change, and a shift of 0.03 eV would match the static effect calculated here. The model cannot predict that shift. The numerical output below lists the main values; the diffusion factor and the size of the reflection effect are separate estimates and do not appear there.

\section*{Calculated quantities}
\begin{verbatim}
Inputs: eps static 10.0, optical 3.6, mass 0.28 m0
Inputs: barrier 1.20 eV, T 300 K, layer 10.0 nm
Donors: layer 1.00e+18, bulk 1.00e+16 cm^-3
Layer dose Ns = 1.000e+12 cm^-2
kT = 0.02585 eV; Nc = 3.718e+18 cm^-3
Bulk band edge above Fermi level = 0.1530 eV
Band bending = 1.0470 V
Depletion width: with layer 320.9 nm, without 336.0 nm
Bulk sheet charge N2(W-a) with layer = 3.109e+11 cm^-2
Field from dose alone = 0.1810 MV/cm
Interface field: with 0.2372, without 0.0608 MV/cm
Poisson-Boltzmann field with layer = 0.2372 MV/cm
Same dose in 5.0 nm: field = 0.2395 MV/cm
Band bending left at inner edge of layer = 0.9003 V
Dose scale for full depletion = 1.157e+13 cm^-2
At twice that dose: field / full-depletion dose field = 0.763
[static] barrier top x_m = 1.232 nm (no layer 2.433)
[static] lowering: with 0.0584, without 0.0296 eV
[static] field-decay correction = 1.37 meV
[static] numerical lowering: with 0.0570, without 0.0295 eV
[static] NET REDUCTION: formula 0.0289, numerical 0.0275 eV
[static] lowered barrier with layer = 1.1416 eV
[static] zero-bias resistance falls by factor 3.05
[static] tunnelling shift: with 0.0094, without 0.0017 eV
[optical] barrier top x_m = 2.053 nm (no layer 4.056)
[optical] lowering: with 0.0974, without 0.0493 eV
[optical] field-decay correction = 3.81 meV
[optical] numerical lowering: with 0.0932, without 0.0492 eV
[optical] NET REDUCTION: formula 0.0481, numerical 0.0441 eV
[optical] lowered barrier with layer = 1.1026 eV
[optical] zero-bias resistance falls by factor 6.43
[optical] tunnelling shift: with 0.0052, without 0.0011 eV
Dose-only lowering, static = 0.0510 eV
Layer of 0.5 nm, same dose: formula 0.0590 eV, numerical 0.0340 eV
Sweep: dose cm^-2, field MV/cm, net image gain eV, net tunnelling gain eV
  1.0e+12  0.2372  0.0289  0.0077
  2.0e+12  0.4153  0.0477  0.0209
  4.0e+12  0.7709  0.0758  0.0592
At 500 K, static: net image gain 0.0294 eV, tunnelling shift 0.0050 eV
Transit time to static top = 7.71 fs
Phonon 1/omega at 0.050 eV = 13.16 fs
Net reduction with static eps 12.0 = 0.0235 eV
Mean lateral donor spacing = 10.0 nm
Random-donor field spread: formula 0.0963, sampled 0.0944 MV/cm
Spread / interface field = 0.406
Interface field / rough critical field 8.0 MV/cm = 0.0297
Donors / Nc: layer 0.269, bulk 0.00269
\end{verbatim}
